# Kambe Coupling for Trimers and Butterfly Tetramers: Ground-Spin Maps and Limits: verification in Python

```python
"""Kambe vector coupling for isosceles trimers and butterfly tetramers.

Result under test: with H = sum of J_ij S_i.S_j (each pair once, J_ij > 0
antiferromagnetic, equal spins s) the levels are
  trimer    E = J/2 [S(S+1)-L(L+1)-s(s+1)] + J'/2 [L(L+1)-2s(s+1)]
  butterfly E = J/2 [S(S+1)-A(A+1)-B(B+1)] + J'/2 [A(A+1)-2s(s+1)]
              + K/2 [B(B+1)-2s(s+1)]
L: spin of the trimer base pair; A, B: spins of the butterfly body and wing
pairs; S: total spin; J: apex-base or wing-body coupling; J': base or body
coupling; K: wing-wing coupling.  The ground-state boundaries in J'/|J| and
the conditions under which the pair spins stop being conserved are tested too.
Sites are numbered from 0: trimer base = 0,2, apex = 1; body = 0,1, wings = 2,3.
"""
from itertools import combinations
import numpy as np
from scipy import constants


def sq(x):
    return x * (x + 1)


def spin_matrices(s):
    m = s - np.arange(int(2 * s) + 1)
    sz = np.diag(m)
    sp = np.diag(np.sqrt(sq(s) - m[1:] * (m[1:] + 1)), 1)
    return sz, sp


def embed(site_ops, n, dim):
    out = np.eye(1)
    for k in range(n):
        out = np.kron(out, site_ops.get(k, np.eye(dim)))
    return out


def pair_products(s, n, full=False):
    """All S_i.S_j, in the full space or in the sector of smallest M >= 0."""
    sz, sp = spin_matrices(s)
    dim = len(sz)
    m_total = np.zeros(1)
    for _ in range(n):
        m_total = np.add.outer(m_total, np.diag(sz)).ravel()
    keep = np.arange(dim**n)
    if not full:
        keep = np.where(np.abs(m_total - (n * s) % 1) < 1e-9)[0]
    pairs = {}
    for i, j in combinations(range(n), 2):
        op = embed({i: sz, j: sz}, n, dim)
        op += 0.5 * embed({i: sp, j: sp.T}, n, dim)
        op += 0.5 * embed({i: sp.T, j: sp}, n, dim)
        pairs[i, j] = op[np.ix_(keep, keep)]
    return pairs


def hamiltonian(pairs, couplings):
    return sum(value * pairs[key] for key, value in couplings.items())


def pair_square(pairs, s, key):
    return 2 * sq(s) * np.eye(len(pairs[key])) + 2 * pairs[key]


def total_square(pairs, s, n):
    return n * sq(s) * np.eye(len(pairs[0, 1])) + 2 * sum(pairs.values())


def trimer_couplings(J, Jp):
    return {(0, 1): J, (1, 2): J, (0, 2): Jp}


def butterfly_couplings(J, Jp, K=0.0):
    return {(0, 2): J, (0, 3): J, (1, 2): J, (1, 3): J, (0, 1): Jp, (2, 3): K}


def allowed(a, b):
    return np.arange(abs(a - b), a + b + 0.5)


def trimer_levels(s, J, Jp):
    return sorted((J / 2 * (sq(S) - sq(L) - sq(s))
                   + Jp / 2 * (sq(L) - 2 * sq(s)), S, L)
                  for L in allowed(s, s) for S in allowed(L, s))


def butterfly_levels(s, J, Jp, K=0.0):
    return sorted((J / 2 * (sq(S) - sq(A) - sq(B))
                   + Jp / 2 * (sq(A) - 2 * sq(s))
                   + K / 2 * (sq(B) - 2 * sq(s)), S, A, B)
                  for A in allowed(s, s) for B in allowed(s, s)
                  for S in allowed(A, B))


def ground_labels(H, squares):
    """Spin quantum numbers of the ground space for each squared spin."""
    w, v = np.linalg.eigh(H)
    ground = v[:, w < w[0] + 1e-7]
    labels = []
    for square in squares:
        x = np.linalg.eigvalsh(ground.T @ square @ ground)
        spin = (-1 + np.sqrt(1 + 4 * x)) / 2
        rounded = np.round(2 * spin) / 2
        assert np.allclose(spin, rounded, atol=1e-6)
        labels.append([float(q) for q in rounded])
    return labels


def trimer_boundary(s, L, sign):
    """Ratio J'/|J| at which the base spin changes from L to L-1."""
    if sign < 0 or L >= s + 1:
        return s / L
    return (s + 1) / L if L <= s else 1.0


def butterfly_boundary(s, A, sign):
    """Ratio J'/|J| at which the body spin changes from A to A-1."""
    return (2 * s + 1) / A if sign > 0 else 2 * s / A


def trimer_spin(s, L, sign):
    return abs(L - s) if sign > 0 else L + s


def butterfly_spins(s, A, sign):
    if A == 0:
        return [float(q) for q in allowed(s, s)]
    return [2 * s - A if sign > 0 else 2 * s + A]


# Full spectra, including the 2S+1 degeneracies
for s in (0.5, 1.0, 1.5, 2.5):
    H = hamiltonian(pair_products(s, 3, True), trimer_couplings(1.0, 0.37))
    expected = [q[0] for q in trimer_levels(s, 1.0, 0.37)
                for _ in range(int(2 * q[1] + 1))]
    assert np.allclose(np.linalg.eigvalsh(H), expected, atol=1e-9)
for s in (0.5, 1.0, 1.5):
    H = hamiltonian(pair_products(s, 4, True),
                    butterfly_couplings(1.0, 0.37, -0.23))
    expected = [q[0] for q in butterfly_levels(s, 1.0, 0.37, -0.23)
                for _ in range(int(2 * q[1] + 1))]
    assert np.allclose(np.linalg.eigvalsh(H), expected, atol=1e-9)

# Ground-state maps: diagonalize on both sides of every claimed boundary
trimer_ops, butterfly_ops = {}, {}
for s in (0.5, 1.0, 1.5, 2.0, 2.5):
    p3 = trimer_ops[s] = pair_products(s, 3)
    p4 = butterfly_ops[s] = pair_products(s, 4)
    squares3 = [total_square(p3, s, 3), pair_square(p3, s, (0, 2))]
    squares4 = [total_square(p4, s, 4), pair_square(p4, s, (0, 1))]
    top = int(2 * s)
    for sign in (1, -1):
        points3, points4 = [(-1.0, top), (20.0, 0)], [(-1.0, top), (20.0, 0)]
        for q in range(1, top + 1):
            r3, r4 = trimer_boundary(s, q, sign), butterfly_boundary(s, q, sign)
            points3 += [(0.99 * r3, q), (1.01 * r3, q - 1)]
            points4 += [(0.99 * r4, q), (1.01 * r4, q - 1)]
        for ratio, L in points3:
            H = hamiltonian(p3, trimer_couplings(sign, ratio))
            assert ground_labels(H, squares3) == [[trimer_spin(s, L, sign)], [L]]
        for ratio, A in points4:
            H = hamiltonian(p4, butterfly_couplings(sign, ratio))
            spins, body = ground_labels(H, squares4)
            assert spins == butterfly_spins(s, A, sign) and set(body) == {A}

# A weak wing-wing coupling selects one of the degenerate free-wing states
s = 2.5
p3, p4 = trimer_ops[s], butterfly_ops[s]
S2_four = total_square(p4, s, 4)
for K, spin in ((0.05, 0.0), (-0.05, 5.0)):
    H = hamiltonian(p4, butterfly_couplings(1.0, 7.0, K))
    assert ground_labels(H, [S2_four]) == [[spin]]

# Commutator of a pair spin with a general four-spin Heisenberg Hamiltonian
rng = np.random.default_rng(4)
for spin in (0.5, 1.0):
    sz, sp = spin_matrices(spin)
    xyz = [(sp + sp.T) / 2, (sp - sp.T) / 2j, sz]
    dim = len(sz)
    full = pair_products(spin, 4, True)
    c = {key: rng.normal() for key in full}
    H = hamiltonian(full, c)
    Q = pair_square(full, spin, (0, 1))
    triple = 0
    for w in (2, 3):
        for a, b, d, e in ((0, 1, 2, 1), (1, 2, 0, 1), (2, 0, 1, 1),
                           (0, 2, 1, -1), (2, 1, 0, -1), (1, 0, 2, -1)):
            triple = triple + e * (c[0, w] - c[1, w]) * embed(
                {0: xyz[a], 1: xyz[b], w: xyz[d]}, 4, dim)
    assert np.linalg.norm(triple) > 0.1
    assert np.allclose(Q @ H - H @ Q, 2j * triple, atol=1e-10)
    # Single-ion anisotropy: harmless for s = 1/2, destructive for s = 1
    anis = sum(embed({k: sz @ sz}, 4, dim) for k in range(4))
    breaking = np.linalg.norm(Q @ anis - anis @ Q)
    assert breaking < 1e-10 if spin == 0.5 else breaking > 0.1


def scalene_doublets(s, j):
    """The two S=1/2 energies of a trimer with three arbitrary couplings."""
    a, b, c = j
    root = np.sqrt(a*a + b*b + c*c - a*b - b*c - a*c)
    centre = (1 / 8 - sq(s) / 2) * (a + b + c)
    return np.array([centre - (s + 0.5) / 2 * root,
                     centre + (s + 0.5) / 2 * root])


for spin in (0.5, 1.5, 2.5):
    p = trimer_ops[spin]
    j = rng.normal(size=3)
    w, v = np.linalg.eigh(hamiltonian(p, dict(zip(p, j))))
    s2 = np.einsum("ik,ij,jk->k", v, total_square(p, spin, 3), v)
    doublets = w[np.abs(s2 - 0.75) < 1e-6]
    assert len(doublets) == 2
    assert np.allclose(doublets, scalene_doublets(spin, j), atol=1e-9)

# Worked example: s = 5/2, energies in cm^-1
J, Jp3, Jp4, delta = 20.0, 30.0, 50.0, 2.0
kelvin = constants.h * constants.c * 100 / constants.k
tri, but = trimer_levels(s, J, Jp3), butterfly_levels(s, J, Jp4)
ed3 = np.linalg.eigvalsh(hamiltonian(p3, trimer_couplings(J, Jp3)))
ed4 = np.linalg.eigvalsh(hamiltonian(p4, butterfly_couplings(J, Jp4)))
assert np.allclose(ed3, [q[0] for q in tri], atol=1e-8)
assert np.allclose(ed4, [q[0] for q in but], atol=1e-8)

# Unequal legs of the trimer
L2 = pair_square(p3, s, (0, 2))


def uneven_trimer(base, d):
    return np.linalg.eigh(hamiltonian(
        p3, {(0, 1): J + d, (1, 2): J - d, (0, 2): base}))


w3, v3 = uneven_trimer(Jp3, delta)
weight_L2 = (12 - v3[:, 0] @ L2 @ v3[:, 0]) / 6
root = np.sqrt((J - Jp3)**2 + 3 * delta**2)
assert np.isclose(w3[0], scalene_doublets(s, (J+delta, J-delta, Jp3))[0])
assert np.isclose(weight_L2, (1 + (Jp3 - J) / root) / 2, atol=1e-8)
small = [uneven_trimer(Jp3, d)[0][0] - tri[0][0] for d in (0.1, 0.2)]
assert abs(small[1] / small[0] - 4) < 0.02   # quartic terms remain
split = [np.diff(uneven_trimer(J, d)[0][:2])[0] for d in (delta / 2, delta)]
assert np.isclose(split[1], (s + 0.5) * np.sqrt(3) * delta, atol=1e-8)
assert np.isclose(split[1] / split[0], 2, atol=1e-8)

# Unequal wings of the butterfly: body spin kept, wing spin lost
uneven = {(0, 2): J + delta, (1, 2): J + delta, (0, 3): J - delta,
          (1, 3): J - delta, (0, 1): Jp4}
H4 = hamiltonian(p4, uneven)
w4, v4 = np.linalg.eigh(H4)
g = v4[:, 0]
A2, B2 = pair_square(p4, s, (0, 1)), pair_square(p4, s, (2, 3))
var_A = g @ A2 @ A2 @ g - (g @ A2 @ g)**2
var_B = g @ B2 @ B2 @ g - (g @ B2 @ g)**2
assert abs(var_A) < 1e-7 and var_B > 1e-3
spin_uneven, body_uneven = ground_labels(H4, [S2_four, A2])

print("Boundaries in J'/|J| (dimensionless)")
for spin in (0.5, 2.5):
    for sign in (1, -1):
        name = "J>0" if sign > 0 else "J<0"
        qs = range(int(2 * spin), 0, -1)
        r3 = " ".join(f"{trimer_boundary(spin, q, sign):.4f}" for q in qs)
        r4 = " ".join(f"{butterfly_boundary(spin, q, sign):.4f}" for q in qs)
        S3 = " ".join(f"{trimer_spin(spin, q, sign):.1f}"
                      for q in range(int(2 * spin), -1, -1))
        S4 = " ".join(f"{butterfly_spins(spin, q, sign)[0]:.0f}" for q in qs)
        print(f"s={spin} {name} trimer boundaries: {r3}")
        print(f"  ground S, rising ratio: {S3}")
        print(f"s={spin} {name} butterfly boundaries: {r4}")
        print(f"  ground S, rising ratio: {S4}, then 0..{2*spin:.0f} degenerate")
print(f"Example: s = {s}, 1 cm^-1 = {kelvin:.5f} K")
print(f"Trimer J = {J:.0f}, J' = {Jp3:.0f} cm^-1, ratio {Jp3/J:.2f}")
for E, S, L in tri[:4]:
    print(f"  E = {E:.2f} cm^-1, S = {S:.1f}, L = {L:.0f}")
gap3, gap4 = tri[1][0] - tri[0][0], but[1][0] - but[0][0]
print(f"  first gap = {gap3:.2f} cm^-1 = {gap3*kelvin:.2f} K")
print(f"Butterfly J = {J:.0f}, J' = {Jp4:.0f} cm^-1, ratio {Jp4/J:.2f}")
for E, S, A, B in but[:4]:
    print(f"  E = {E:.2f} cm^-1, S = {S:.0f}, A = {A:.0f}, B = {B:.0f}")
print(f"  first gap = {gap4:.2f} cm^-1 = {gap4*kelvin:.2f} K")
print(f"Trimer legs J +- delta, delta = {delta:.0f} cm^-1")
print(f"  root R = {root:.4f} cm^-1")
print(f"  diagonalized ground E = {w3[0]:.4f} cm^-1")
print(f"  Kambe with mean J     = {tri[0][0]:.4f} cm^-1")
print(f"  shift = {w3[0]-tri[0][0]:.4f} cm^-1")
print(f"  weight of L=2 in ground state = {weight_L2:.4f}")
print(f"  at J'=J: doublet splitting = {split[1]:.4f} cm^-1")
print(f"  same with delta halved     = {split[0]:.4f} cm^-1")
print(f"Butterfly wings J +- delta, delta = {delta:.0f} cm^-1")
print(f"  diagonalized ground E = {w4[0]:.4f} cm^-1")
print(f"  Kambe with mean J     = {but[0][0]:.4f} cm^-1")
print(f"  shift = {w4[0]-but[0][0]:.4f} cm^-1")
print(f"  ground S = {spin_uneven[0]:.0f}, body A = {body_uneven[0]:.0f}")
print(f"  mean B(B+1) = {g @ B2 @ g:.4f}, its variance = {var_B:.4f}")
print("all tests passed")
```

It prints:

```
Boundaries in J'/|J| (dimensionless)
s=0.5 J>0 trimer boundaries: 1.0000
  ground S, rising ratio: 0.5 0.5
s=0.5 J>0 butterfly boundaries: 2.0000
  ground S, rising ratio: 0, then 0..1 degenerate
s=0.5 J<0 trimer boundaries: 0.5000
  ground S, rising ratio: 1.5 0.5
s=0.5 J<0 butterfly boundaries: 1.0000
  ground S, rising ratio: 2, then 0..1 degenerate
s=2.5 J>0 trimer boundaries: 0.5000 0.6250 1.0000 1.7500 3.5000
  ground S, rising ratio: 2.5 1.5 0.5 0.5 1.5 2.5
s=2.5 J>0 butterfly boundaries: 1.2000 1.5000 2.0000 3.0000 6.0000
  ground S, rising ratio: 0 1 2 3 4, then 0..5 degenerate
s=2.5 J<0 trimer boundaries: 0.5000 0.6250 0.8333 1.2500 2.5000
  ground S, rising ratio: 7.5 6.5 5.5 4.5 3.5 2.5
s=2.5 J<0 butterfly boundaries: 1.0000 1.2500 1.6667 2.5000 5.0000
  ground S, rising ratio: 10 9 8 7 6, then 0..5 degenerate
Example: s = 2.5, 1 cm^-1 = 1.43878 K
Trimer J = 20, J' = 30 cm^-1, ratio 1.50
  E = -312.50 cm^-1, S = 0.5, L = 2
  E = -302.50 cm^-1, S = 1.5, L = 1
  E = -282.50 cm^-1, S = 0.5, L = 3
  E = -282.50 cm^-1, S = 1.5, L = 2
  first gap = 10.00 cm^-1 = 14.39 K
Butterfly J = 20, J' = 50 cm^-1, ratio 2.50
  E = -527.50 cm^-1, S = 3, A = 2, B = 5
  E = -507.50 cm^-1, S = 4, A = 1, B = 5
  E = -497.50 cm^-1, S = 2, A = 3, B = 5
  E = -487.50 cm^-1, S = 2, A = 2, B = 4
  first gap = 20.00 cm^-1 = 28.78 K
Trimer legs J +- delta, delta = 2 cm^-1
  root R = 10.5830 cm^-1
  diagonalized ground E = -313.3745 cm^-1
  Kambe with mean J     = -312.5000 cm^-1
  shift = -0.8745 cm^-1
  weight of L=2 in ground state = 0.9725
  at J'=J: doublet splitting = 10.3923 cm^-1
  same with delta halved     = 5.1962 cm^-1
Butterfly wings J +- delta, delta = 2 cm^-1
  diagonalized ground E = -527.7940 cm^-1
  Kambe with mean J     = -527.5000 cm^-1
  shift = -0.2940 cm^-1
  ground S = 3, body A = 2
  mean B(B+1) = 29.9705, its variance = 0.2958
all tests passed
```
